# Neutral Defect Formation Energies and the Semilocal Band-Gap Error: a program that tests the result

```python
"""Does a band-gap correction change the energy of a NEUTRAL defect?

Result under test: if a correction raises cation s orbitals by DELTA, then
  shift of formation energy = DELTA * integral_0^1 [Ns(defect) - Ns(host)] dx,
where x switches the correction on and Ns is the cation-s electron population.
Reservoir energies and geometry are held fixed. When s-p mixing is
weak, as in this model, the shift is near n*DELTA for n electrons in
conduction-derived states, and small when n = 0. Strong mixing can break both
rules.

Model: rocksalt lattice, one s orbital per cation, three p orbitals per anion.
Energies are in eV, lengths in angstrom; the host valence edge is at zero.
An L-cell is a periodic cube with L nearest-neighbour spacings on each edge.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const

SPACING = 2.1          # cation-anion distance
GAP = 4.5              # uncorrected host gap
DELTA = 3.0            # upward correction of cation s orbitals
T_SP = 0.6             # cation s - anion p hopping
T_SS = 0.4             # cation s - cation s hopping
T_VOID = 1.0           # s-s hopping between adjacent cations around the vacancy
V_NEAR = 3.0           # attraction on the six cations around the vacancy
V_DONOR = 2.0          # attraction on the donor site
P_RAISE = 1.0          # p-level rise at the isovalent anion
U_REP = 4.0            # on-site repulsion used to size its neglect
MOVE = 0.1             # radial displacement used to size relaxation
TEMPERATURE = 1500.0   # kelvin
MAIN = 6               # supercell edge in nearest-neighbour spacings

# Valence electrons relative to the perfect host
EXTRA = {"host": 0, "isovalent": 0, "donor": 1, "vac0": -4, "vac2+": -6}


def hamiltonian(size, defect, strength, move=0.0):
    """One-electron matrix; cation s orbitals come first."""
    grid = np.array(list(np.ndindex(size, size, size)))
    odd = grid.sum(axis=1) % 2 == 1
    cations, anions = grid[odd], grid[~odd]
    nc, na = len(cations), len(anions)
    label = np.zeros((size, size, size), dtype=int)
    label[tuple(cations.T)] = np.arange(nc)
    label[tuple(anions.T)] = np.arange(na)
    # Shortest vector from the origin, where the vacancy is placed
    centred = (cations + size // 2) % size - size // 2
    near = (centred**2).sum(axis=1) == 1
    vacancy = defect.startswith("vac")
    displacement = np.where(near[:, None], centred * move, 0.0)
    if not vacancy:
        displacement = np.zeros_like(displacement)
    matrix = np.zeros((nc + 3 * na, nc + 3 * na))
    rows = np.arange(nc)
    matrix[rows, rows] = GAP + 12 * T_SS + strength * DELTA
    for offset in product((-1, 0, 1), repeat=3):
        step = np.array(offset)
        length2 = int(step @ step)
        if length2 not in (1, 2):
            continue
        target = label[tuple(((cations + step) % size).T)]
        if length2 == 2:
            vector = SPACING * step + displacement[target] - displacement
            scale = 2 * SPACING**2 / (vector**2).sum(axis=1)
            hop = np.full(nc, T_SS)
            if vacancy:
                hop[near & near[target]] = T_VOID
            matrix[rows, target] -= hop * scale
        else:
            vector = SPACING * step - displacement
            distance = np.linalg.norm(vector, axis=1)
            for axis in range(3):
                value = T_SP * SPACING**2 * vector[:, axis] / distance**3
                column = nc + 3 * target + axis
                matrix[rows, column] += value
                matrix[column, rows] += value
    if defect == "donor":
        matrix[0, 0] -= V_DONOR
    if defect == "isovalent":
        for axis in range(3):
            matrix[nc + axis, nc + axis] += P_RAISE
    if vacancy:
        matrix[rows[near], rows[near]] -= V_NEAR
        keep = np.ones(len(matrix), dtype=bool)
        keep[nc:nc + 3] = False      # p orbitals of the anion at the origin
        matrix = matrix[np.ix_(keep, keep)]
    return matrix, nc, na, near


def occupations(dimension, electrons):
    return np.clip(electrons - 2.0 * np.arange(dimension), 0.0, 2.0)


@lru_cache(maxsize=None)
def solve(size, defect, strength, move=0.0):
    """Total band energy, cation-s population, levels, gap-state weights."""
    matrix, nc, na, near = hamiltonian(size, defect, strength, move)
    levels, states = np.linalg.eigh(matrix)
    occ = occupations(len(levels), 6 * na + EXTRA[defect])
    s_weight = (states[:nc]**2).sum(axis=0)
    index = 3 * na - 3 if defect.startswith("vac") else 3 * na
    near_weight = (states[:nc, index][near]**2).sum()
    return (float(occ @ levels), float(occ @ s_weight), levels, index,
            float(s_weight[index]), float(near_weight))


def shift(defect, size=MAIN, move=0.0):
    """Direct change of formation energy from four total energies."""
    changed = solve(size, defect, 1.0, move)[0] - solve(size, defect, 0.0, move)[0]
    return changed - (solve(size, "host", 1.0)[0] - solve(size, "host", 0.0)[0])


def self_consistent(size, defect, strength):
    """Minimum of Tr(h gamma) + U/4 sum n^2, with n on the cations."""
    matrix, nc, na, _ = hamiltonian(size, defect, strength)
    occ = occupations(len(matrix), 6 * na + EXTRA[defect])
    density = np.full(nc, 0.1)
    diagonal = np.arange(nc)
    for _ in range(300):
        field = matrix.copy()
        field[diagonal, diagonal] += U_REP * density / 2
        levels, states = np.linalg.eigh(field)
        new = (states[:nc]**2) @ occ
        error = np.max(np.abs(new - density))
        if error < 1e-10:
            one_body = occ @ levels - U_REP * (density @ new) / 2
            return one_body + U_REP * (new @ new) / 4, new.sum()
        density = 0.4 * density + 0.6 * new
    raise RuntimeError("mean-field cycle did not converge")


# Host: supercell diagonalization against an explicit Bloch sum
n_anions = MAIN**3 // 2
for strength in (0.0, 1.0):
    energy, _, levels, _, _, _ = solve(MAIN, "host", strength)
    k = 2 * np.pi * np.array(list(np.ndindex(MAIN, MAIN, MAIN))) / MAIN
    c = np.cos(k)
    s_band = (GAP + strength * DELTA + 12 * T_SS - 4 * T_SS
              * (c[:, 0] * c[:, 1] + c[:, 1] * c[:, 2] + c[:, 2] * c[:, 0]))
    coupling2 = 4 * T_SP**2 * (np.sin(k)**2).sum(axis=1)
    lower = s_band / 2 - np.sqrt(s_band**2 / 4 + coupling2)
    assert abs(energy - lower.sum()) < 1e-7   # k set covers the zone twice
    assert abs(levels[3 * n_anions - 1]) < 1e-8
    assert abs(levels[3 * n_anions] - GAP - strength * DELTA) < 1e-8

# Population integral against direct total-energy differences
nodes, weights = np.polynomial.legendre.leggauss(6)
nodes, weights = (nodes + 1) / 2, weights / 2
integral = DELTA * sum(w * (solve(MAIN, "vac0", float(x))[1]
                            - solve(MAIN, "host", float(x))[1])
                       for x, w in zip(nodes, weights))
neutral = shift("vac0")
assert abs(integral - neutral) < 1e-5

# Concavity bounds apply to each total energy separately
for defect in ("host", "vac0"):
    start, end = solve(MAIN, defect, 0.0), solve(MAIN, defect, 1.0)
    assert DELTA * end[1] < end[0] - start[0] < DELTA * start[1]
before, after = solve(MAIN, "vac0", 0.0), solve(MAIN, "vac0", 1.0)
host0, host1 = solve(MAIN, "host", 0.0), solve(MAIN, "host", 1.0)
first_order = DELTA * (before[1] - host0[1])
lower_difference = DELTA * (after[1] - host0[1])
upper_difference = DELTA * (before[1] - host1[1])

# Electron-count claim, including a neutral counterexample with no such electron
level0, level1 = before[2][before[3]], after[2][after[3]]
assert 0 < level0 < GAP and 0 < level1 < GAP + DELTA
isovalent, donor, charged = shift("isovalent"), shift("donor"), shift("vac2+")
assert abs(isovalent) < 0.05 * neutral
assert abs(donor / DELTA - 1) < 0.15
assert 1.5 < neutral / DELTA < 2.5
assert abs(charged) < 0.3 * neutral

# The same identity with self-consistent electron repulsion
small = 4
mean_field = {(d, x): self_consistent(small, d, x)
              for d in ("host", "vac0") for x in (0.0, 1.0)}
interacting = (mean_field["vac0", 1.0][0] - mean_field["vac0", 0.0][0]
               - mean_field["host", 1.0][0] + mean_field["host", 0.0][0])
interacting_integral = DELTA * sum(
    w * (self_consistent(small, "vac0", x)[1]
         - self_consistent(small, "host", x)[1])
    for x, w in zip(nodes, weights))
assert abs(interacting - interacting_integral) < 1e-5

# Supercell convergence and effects left out of the main model
cell4, cell8 = shift("vac0", 4), shift("vac0", 8)
assert abs(cell8 - neutral) < 0.1
inward, outward = shift("vac0", move=-MOVE), shift("vac0", move=MOVE)
host_per_formula = (host1[0] - host0[0]) / n_anions
boltzmann = const.k / const.e
orders = neutral / (boltzmann * TEMPERATURE * np.log(10))
hartree = const.physical_constants["Hartree energy in eV"][0]


def show(text, value, unit, digits=3):
    print(f"{text}: {value:.{digits}f} {unit}")


show("Cation-anion spacing", SPACING, "angstrom", 1)
show("Uncorrected host gap", GAP, "eV", 1)
show("Correction of cation s orbitals", DELTA, "eV", 1)
show("Corrected host gap", host1[2][3 * n_anions], "eV", 1)
show("s-p hopping", T_SP, "eV", 1)
show("s-s hopping", T_SS, "eV", 1)
show("s-s hopping between adjacent vacancy neighbours", T_VOID, "eV", 1)
show("Attraction on vacancy neighbours", V_NEAR, "eV", 1)
show("Attraction on donor site", V_DONOR, "eV", 1)
show("p-level rise at isovalent anion", P_RAISE, "eV", 1)
show("Main supercell edge", MAIN * SPACING, "angstrom", 1)
show("Anions in perfect main supercell", n_anions, "atoms", 0)
show("Vacancy level before correction", level0, "eV above valence edge")
show("Vacancy level after correction", level1, "eV above valence edge")
show("Vacancy-level shift", level1 - level0, "eV")
show("s weight of gap state before", before[4], "(fraction)")
show("s weight of gap state after", after[4], "(fraction)")
show("Gap-state weight on six neighbours before", before[5], "(fraction)")
show("Gap-state weight on six neighbours after", after[5], "(fraction)")
show("Ns(vac0)-Ns(host) before", before[1] - host0[1], "electrons")
show("Ns(vac0)-Ns(host) after", after[1] - host1[1], "electrons")
show("Neutral vacancy shift, total energies", neutral, "eV")
show("Neutral vacancy shift, population integral", integral, "eV")
show("Neutral vacancy shift, main result converted", neutral / hartree, "hartree", 4)
show("Neutral vacancy shift, first-order estimate", first_order, "eV")
show("Neutral vacancy shift / DELTA", neutral / DELTA, "(ratio)")
show("Loose lower bound from subtracted bounds", lower_difference, "eV")
show("Loose upper bound from subtracted bounds", upper_difference, "eV")
show("Neutral isovalent-anion shift", isovalent, "eV", 4)
show("Neutral donor shift", donor, "eV")
show("2+ vacancy shift at valence edge", charged, "eV")
show("Spurious 2+ shift if neutral is held fixed", -2 * (level1 - level0), "eV")
show("Temperature for concentration", TEMPERATURE, "K", 0)
show("Drop in neutral vacancy concentration", orders, "powers of ten", 1)
show("Neutral shift, L=4 cell", cell4, "eV")
show("Neutral shift, L=8 cell", cell8, "eV")
show("Change from L=6 to L=8", cell8 - neutral, "eV", 4)
show("Neighbour displacement tested", MOVE, "angstrom", 1)
show("Change of shift, neighbours inward", inward - neutral, "eV", 4)
show("Change of shift, neighbours outward", outward - neutral, "eV", 4)
show("On-site repulsion tested", U_REP, "eV", 1)
show("Neutral shift with repulsion, L=4", interacting, "eV")
show("Same by population integral, L=4", interacting_integral, "eV")
show("Change of shift due to repulsion, L=4", interacting - cell4, "eV", 4)
show("Host energy shift per formula unit", host_per_formula, "eV")
print("OK")
```

Running it gives:

```
Cation-anion spacing: 2.1 angstrom
Uncorrected host gap: 4.5 eV
Correction of cation s orbitals: 3.0 eV
Corrected host gap: 7.5 eV
s-p hopping: 0.6 eV
s-s hopping: 0.4 eV
s-s hopping between adjacent vacancy neighbours: 1.0 eV
Attraction on vacancy neighbours: 3.0 eV
Attraction on donor site: 2.0 eV
p-level rise at isovalent anion: 1.0 eV
Main supercell edge: 12.6 angstrom
Anions in perfect main supercell: 108 atoms
Vacancy level before correction: 2.363 eV above valence edge
Vacancy level after correction: 5.082 eV above valence edge
Vacancy-level shift: 2.719 eV
s weight of gap state before: 0.826 (fraction)
s weight of gap state after: 0.952 (fraction)
Gap-state weight on six neighbours before: 0.693 (fraction)
Gap-state weight on six neighbours after: 0.836 (fraction)
Ns(vac0)-Ns(host) before: 2.095 electrons
Ns(vac0)-Ns(host) after: 2.021 electrons
Neutral vacancy shift, total energies: 6.146 eV
Neutral vacancy shift, population integral: 6.146 eV
Neutral vacancy shift, main result converted: 0.2259 hartree
Neutral vacancy shift, first-order estimate: 6.284 eV
Neutral vacancy shift / DELTA: 2.049 (ratio)
Loose lower bound from subtracted bounds: -0.510 eV
Loose upper bound from subtracted bounds: 12.857 eV
Neutral isovalent-anion shift: 0.0237 eV
Neutral donor shift: 3.054 eV
2+ vacancy shift at valence edge: 0.708 eV
Spurious 2+ shift if neutral is held fixed: -5.438 eV
Temperature for concentration: 1500 K
Drop in neutral vacancy concentration: 20.7 powers of ten
Neutral shift, L=4 cell: 6.232 eV
Neutral shift, L=8 cell: 6.121 eV
Change from L=6 to L=8: -0.0248 eV
Neighbour displacement tested: 0.1 angstrom
Change of shift, neighbours inward: -0.0534 eV
Change of shift, neighbours outward: 0.0554 eV
On-site repulsion tested: 4.0 eV
Neutral shift with repulsion, L=4: 6.127 eV
Same by population integral, L=4: 6.127 eV
Change of shift due to repulsion, L=4: -0.1055 eV
Host energy shift per formula unit: 0.110 eV
OK
```
